# Near- and far-field heat exchange between electric-dipolar particles: a program that tests the result

```python
"""Near-field heat exchange between two electric-dipolar particles.

Result under test: for G = (I + grad grad/k^2) exp(ikr)/(4 pi r),
    ||G||^2 = (1 + 1/x^2 + 3/x^4) / (8 pi^2 d^2),   x = k d,
and the power exchanged by two small spheres is
    P = (2/pi) Int dw k^4 (Im alpha)^2 ||G||^2 [Theta(T1) - Theta(T2)].
k: vacuum wavenumber, d: centre distance, alpha: polarizability volume
(p = eps0 alpha E), Theta: mean thermal energy of an oscillator.
Lengths are in nm and photon energies in meV unless stated otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

pi = np.pi
MEV = const.e * 1e-3                              # joule per meV
HBAR_C = const.hbar * const.c / MEV * 1e9         # meV nm


def green(r, k):
    """Closed form of the vacuum Green tensor."""
    d = np.linalg.norm(r)
    n, x = r / d, k * d
    across = 1 + 1j / x - 1 / x**2
    extra = -1 - 3j / x + 3 / x**2
    return np.exp(1j * x) / (4 * pi * d) * (
        across * np.eye(3) + extra * np.outer(n, n))


def shape(x):
    return 1 + 1 / x**2 + 3 / x**4


def norm2(d, k):
    return shape(k * d) / (8 * pi**2 * d**2)


# --- Green tensor: symbolic derivatives against the closed forms ---
X, Y, Z, K = sp.symbols("X Y Z K", positive=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
wave = sp.exp(sp.I * K * R) / (4 * sp.pi * R)
tensor = sp.eye(3) * wave + sp.hessian(wave, (X, Y, Z)) / K**2
green_def = sp.lambdify((X, Y, Z, K), tensor, "numpy")

x_cross = 3**0.25
norm_rows = []
for x in (0.1, 0.5, x_cross, 3.0, 30.0):
    direction = np.array([1.0, 2.0, 2.0]) / 3
    g_def = np.array(green_def(*direction, x), dtype=complex)
    assert np.allclose(g_def, green(direction, x), rtol=1e-8, atol=1e-11)
    total = np.sum(abs(g_def)**2)
    assert abs(total / norm2(1.0, x) - 1) < 1e-8
    g_axis = np.array(green_def(0.0, 0.0, 1.0, x), dtype=complex)
    trans = 16 * pi**2 * abs(g_axis[0, 0])**2
    longi = 16 * pi**2 * abs(g_axis[2, 2])**2
    assert abs(trans / (1 - x**-2 + x**-4) - 1) < 1e-8
    assert abs(longi / (4 * x**-2 + 4 * x**-4) - 1) < 1e-8
    norm_rows.append((x, trans, longi, 8 * pi**2 * total))

# the middle term never dominates
scan = np.linspace(0.2, 6, 58001)
share = scan**-2 / shape(scan)
middle_max = share.max()
assert abs(scan[share.argmax()] - x_cross) < 1e-3
assert abs(middle_max - 1 / (1 + 2 * np.sqrt(3))) < 1e-7

# imaginary part at the source: k/(6 pi), which sets radiation damping
assert np.allclose(np.diag(green(np.array([0, 0, 0.01]), 1.0)).imag,
                   1 / (6 * pi), rtol=1e-4)

# curl of G, needed for electric-magnetic exchange
levi = np.zeros((3, 3, 3))
for i, j, m in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, m], levi[i, m, j] = 1, -1
point, step = np.array([1.0, 2.0, 2.0]) / 3, 1e-4
for x in (0.5, 2.0):
    slope = np.array([(green(point + step * e, x)
                       - green(point - step * e, x)) / (2 * step)
                      for e in np.eye(3)])
    curl = np.einsum("iab,abj->ij", levi, slope)
    curl2 = np.sum(abs(curl)**2) / x**2
    assert abs(curl2 * 8 * pi**2 / (1 + x**-2) - 1) < 1e-5

# --- Near-field power: exact coupled Langevin oscillators ---
# resonance frequency, mass and distance are 1; bath 1 has kT = 1, bath 2 has 0
gam = 0.05
w = np.linspace(0, 20, 400001)
chi = 1 / (1 - w**2 - 1j * gam * w)
for strength in (1e-4, 0.02):                     # alpha(0)/(4 pi d^3)
    exact, with_reflections = 0.0, 0.0
    for factor in (2, -1, -1):
        c = factor * strength
        drift = np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                          [-1, c, -gam, 0], [c, -1, 0, -gam]], float)
        noise = np.diag([0, 0, 2 * gam, 0])
        cov = solve_continuous_lyapunov(drift, -noise)
        exact += c * cov[0, 3]
        with_reflections += 2 / pi * trapezoid(
            c**2 * chi.imag**2 / abs(1 - c**2 * chi**2)**2, w)
    assert abs(with_reflections / exact - 1) < 1e-5
    if strength < 1e-3:
        k_small = 1e-3
        simple = 2 / pi * k_small**4 * norm2(1.0, k_small) * trapezoid(
            (4 * pi * strength * chi.imag)**2, w)
        assert abs(simple / exact - 1) < 1e-3

# --- Far-field power and emission: Planck's law and Larmor's formula ---
omega, temp, vol = 1e14, 300.0, 1e-22             # SI units
k_si = omega / const.c
theta = const.hbar * omega / np.expm1(const.hbar * omega / (const.k * temp))
nu = omega / (2 * pi)
radiance = (2 * const.h * nu**3 / const.c**2
            / np.expm1(const.h * nu / (const.k * temp)) / (2 * pi))
far = 1e3 / k_si
g2 = np.sum(abs(green(np.array([0, 0, far]), k_si))**2)
assert abs(2 / pi * k_si**4 * vol**2 * g2 * theta
           / ((k_si * vol)**2 * radiance / far**2) - 1) < 1e-5
dipole_spectrum = 3 * 2 * const.epsilon_0 * vol * theta / omega
larmor = dipole_spectrum / pi * omega**4 / (
    6 * pi * const.epsilon_0 * const.c**3)
assert abs(larmor / (4 * pi * k_si * vol * radiance) - 1) < 1e-6
assert abs(larmor / (k_si**3 * vol * theta / pi**2) - 1) < 1e-6

# --- LiF spheres: rough typical permittivity parameters ---
radius, T0, T_hot, d_near = 20.0, 300.0, 400.0, 200.0
EPS_INF = 1.9
MAIN = (6.8, 38.0, 2.3)       # strength, energy, damping
WEAK = (0.1, 62.0, 11.0)      # multiphonon band


def permittivity(E, weak_scale=1.0, damping_scale=1.0):
    value = EPS_INF + 0j
    for (s, e0, g), scale in ((MAIN, 1.0), (WEAK, weak_scale)):
        value = value + scale * s * e0**2 / (
            e0**2 - E**2 - 1j * E * g * damping_scale)
    return value


def polarizability(eps):
    return 4 * pi * radius**3 * (eps - 1) / (eps + 2)


# Kramers-Kronig sum of the sphere's loss
fine = np.linspace(0.01, 5000, 500000)
loss_sum = 2 / pi * trapezoid(
    polarizability(permittivity(fine)).imag / fine, fine)
assert abs(loss_sum / (polarizability(permittivity(0.0))
                       - polarizability(EPS_INF)).real - 1) < 2e-3

E = np.linspace(0.02, 500, 25000)
k = E / HBAR_C
eps = permittivity(E)
alpha = polarizability(eps)


def heat_weight(T):
    u = E * MEV / (const.k * T)
    return const.k * (u / 2 / np.sinh(u / 2))**2


def mean_energy(T):
    return E * MEV / np.expm1(E * MEV / (const.k * T))


def integrate(values, energies=E):
    return trapezoid(values, energies) * MEV / const.hbar


dtheta = heat_weight(T0)
dT = 0.01
assert np.allclose((mean_energy(T0 + dT) - mean_energy(T0 - dT)) / (2 * dT),
                   dtheta, rtol=1e-4, atol=1e-30)


def conductance(d, absorb=None):
    absorb = alpha.imag if absorb is None else absorb
    return integrate(2 / pi * k**4 * absorb**2 * norm2(d, k) * dtheta)


base = alpha.imag**2 * dtheta / (4 * pi**3)
C2, C4, C6 = (integrate(base * k**4), integrate(base * k**2),
              3 * integrate(base))
d_cross = (C6 / C2)**0.25
rows = []
for d in (d_near, 1000.0, d_cross, 20000.0, 100000.0):
    parts = np.array([C2 / d**2, C4 / d**4, C6 / d**6])
    total = conductance(d)
    assert abs(parts.sum() / total - 1) < 1e-9
    assert parts[1] / total <= middle_max
    power_law = parts @ np.array([2, 4, 6]) / total
    numeric = -np.log(conductance(1.001 * d) / conductance(d / 1.001)) / (
        2 * np.log(1.001))
    assert abs(power_law - numeric) < 1e-4
    rows.append((d, total, *(100 * parts / total), power_law))
G0 = conductance(d_near)
power = integrate(2 / pi * k**4 * alpha.imag**2 * norm2(d_near, k)
                  * (mean_energy(T_hot) - mean_energy(T0)))
surroundings = integrate(k**3 * alpha.imag * dtheta / pi**2)
d_equal = brentq(lambda d: conductance(d) / surroundings - 1, 50, 1e5)

# numerical convergence
integrand = 2 / pi * k**4 * alpha.imag**2 * norm2(d_near, k) * dtheta
mesh_shift = integrate(integrand[::2], E[::2]) / G0 - 1
low = E <= 250
cut_shift = integrate(integrand[low], E[low]) / G0 - 1
assert abs(mesh_shift) < 1e-4 and abs(cut_shift) < 1e-3


# --- Neglected effects ---
def mie_dipoles(eps_value, k_value):
    """Electric and magnetic dipole polarizabilities of the full sphere."""
    x = k_value * radius
    m = np.sqrt(eps_value + 0j)
    z = m * x
    j_x, dj_x = spherical_jn(1, x), spherical_jn(1, x, derivative=True)
    j_z, dj_z = spherical_jn(1, z), spherical_jn(1, z, derivative=True)
    h_x = j_x + 1j * spherical_yn(1, x)
    dh_x = dj_x + 1j * spherical_yn(1, x, derivative=True)
    psi, dpsi = x * j_x, j_x + x * dj_x
    psi_m, dpsi_m = z * j_z, j_z + z * dj_z
    xi, dxi = x * h_x, h_x + x * dh_x
    a1 = (m * psi_m * dpsi - psi * dpsi_m) / (m * psi_m * dxi - xi * dpsi_m)
    b1 = (psi_m * dpsi - m * psi * dpsi_m) / (psi_m * dxi - m * xi * dpsi_m)
    return 6j * pi * a1 / k_value**3, 6j * pi * b1 / k_value**3


for e_test in (30.0, 38.0, 62.0, 75.0):
    k_test, eps_test = e_test / HBAR_C, permittivity(e_test)
    electric, magnetic = mie_dipoles(eps_test, k_test)
    assert abs(electric / polarizability(eps_test) - 1) < 0.01
    small = 2 * pi / 15 * k_test**2 * radius**5 * (eps_test - 1)
    assert abs(magnetic / small - 1) < 0.02

alpha_e, alpha_m = mie_dipoles(eps, k)
absorb_e = alpha_e.imag - k**3 * abs(alpha_e)**2 / (6 * pi)
absorb_m = alpha_m.imag - k**3 * abs(alpha_m)**2 / (6 * pi)
G_mie = conductance(d_near, absorb_e)
retardation = G_mie / G0 - 1

x = k * d_near
phase = np.exp(1j * x) / (4 * pi * d_near)
g_trans = phase * (1 + 1j / x - 1 / x**2)
g_long = phase * (-2j / x + 2 / x**2)
reflected = sum(n * abs(g)**2 / abs(1 - k**4 * alpha_e**2 * g**2)**2
                for n, g in ((2, g_trans), (1, g_long)))
reflections = integrate(2 / pi * k**4 * absorb_e**2 * reflected
                        * dtheta) / G_mie - 1

curl_norm = (1 + 1 / x**2) / (8 * pi**2 * d_near**2)
magnetic_part = integrate(2 / pi * k**4 * dtheta * (
    2 * absorb_e * absorb_m * curl_norm
    + absorb_m**2 * norm2(d_near, k))) / G0

# field inside a sphere for an applied potential of order l
eps_test = -1.7 + 0.6j
for l in (1, 2):
    inner, outer = np.linalg.solve(
        np.array([[1, -1], [eps_test * l, l + 1]]), np.array([1, l]))
    assert abs(inner - (2 * l + 1) / (l * eps_test + l + 1)) < 1e-12
    if l == 1:
        assert abs(-outer - (eps_test - 1) / (eps_test + 2)) < 1e-12
# mean squared dipole field over a sphere exceeds its centre value by 3(a/d)^2
nodes, weights = np.polynomial.legendre.leggauss(20)
ratio = 0.05
rr = ratio * (nodes[:, None] + 1) / 2
dist = np.sqrt(1 + rr**2 + 2 * rr * nodes[None, :])
mean = np.sum(weights[:, None] * weights[None, :] * rr**2
              * norm2(dist, 1e-6)) * ratio / 2 * 3 / ratio**3 / 2
excess = mean / norm2(1.0, 1e-6) - 1
assert abs(excess / (3 * ratio**2) - 1) < 0.01
# the factor 2 counts dipole-quadrupole and quadrupole-dipole exchange
inner_ratio = abs(5 / (2 * eps + 3))**2 / abs(3 / (eps + 2))**2
quadrupoles = 2 * 3 * (radius / d_near)**2 * integrate(
    alpha.imag**2 * inner_ratio * dtheta) / integrate(alpha.imag**2 * dtheta)


def changed(**options):
    absorb = polarizability(permittivity(E, **options)).imag
    return conductance(d_near, absorb) / G0


no_weak, double_weak = changed(weak_scale=0.0), changed(weak_scale=2.0)
double_damping = changed(damping_scale=2.0)

# --- Output ---
peak = alpha.imag.argmax()
print("Norm: x, |t|^2 (each transverse), |l|^2, 1+1/x^2+3/x^4")
for row in norm_rows:
    print("  %.4f  %.6g  %.6g  %.6g" % row)
print(f"Crossover x = {x_cross:.4f}; largest middle share = "
      f"{100 * middle_max:.2f} %")
print("LiF spheres, rough typical parameters")
print(f"radius = {radius:.0f} nm, T = {T0:.0f} K, eps_inf = {EPS_INF}")
print("main band: strength %.1f, energy %.1f meV, damping %.1f meV" % MAIN)
print("weak band: strength %.1f, energy %.1f meV, damping %.1f meV" % WEAK)
print(f"static permittivity = {permittivity(0.0).real:.2f}")
print(f"peak of Im alpha at {E[peak]:.2f} meV")
print(f"Im alpha/(4 pi a^3) at peak = "
      f"{alpha.imag[peak] / (4 * pi * radius**3):.3f}")
print(f"1/k0 at peak = {1 / k[peak]:.0f} nm")
print(f"k0 a at peak = {k[peak] * radius:.5f}")
print(f"k0 d at peak for d = {d_near:.0f} nm: {k[peak] * d_near:.5f}")
print(f"1+1/x^2+3/x^4 there = {shape(k[peak] * d_near):.4g}")
print("d (nm), conductance (W/K), far %, middle %, near %, power n in d^-n")
for row in rows:
    print("  %.0f  %.4e  %.4g  %.4g  %.4g  %.3f" % row)
print(f"Conductance crossover distance = {d_cross:.0f} nm")
print(f"Power {T_hot:.0f} K to {T0:.0f} K at {d_near:.0f} nm = {power:.4e} W")
print(f"Conductance to surroundings = {surroundings:.4e} W/K")
print(f"Exchange/surroundings at {d_near:.0f} nm = {G0 / surroundings:.3g}")
print(f"Exchange equals surroundings at d = {d_equal:.0f} nm")
print(f"Shift, doubled mesh step = {100 * mesh_shift:.2e} %")
print(f"Shift, cutoff 250 instead of 500 meV = {100 * cut_shift:.2e} %")
print(f"Neglected effects on the conductance at {d_near:.0f} nm:")
print(f"  reflections between spheres: {100 * reflections:.3g} %")
print(f"  retardation inside spheres: {100 * retardation:.3g} %")
print(f"  magnetic dipoles: {100 * magnetic_part:.3g} %")
print(f"  leading quadrupole term: {100 * quadrupoles:.3g} %")
print(f"  weak band removed: factor {no_weak:.3f}")
print(f"  weak band doubled: factor {double_weak:.3f}")
print(f"  all damping doubled: factor {double_damping:.3f}")
print("OK")
```

It prints:

```
Norm: x, |t|^2 (each transverse), |l|^2, 1+1/x^2+3/x^4
  0.1000  9901  40400  30101
  0.5000  13  80  53
  1.3161  0.755983  3.64273  2.57735
  3.0000  0.901235  0.493827  1.14815
  30.0000  0.99889  0.00444938  1.00111
Crossover x = 1.3161; largest middle share = 22.40 %
LiF spheres, rough typical parameters
radius = 20 nm, T = 300 K, eps_inf = 1.9
main band: strength 6.8, energy 38.0 meV, damping 2.3 meV
weak band: strength 0.1, energy 62.0 meV, damping 11.0 meV
static permittivity = 8.80
peak of Im alpha at 65.14 meV
Im alpha/(4 pi a^3) at peak = 4.634
1/k0 at peak = 3029 nm
k0 a at peak = 0.00660
k0 d at peak for d = 200 nm: 0.06602
1+1/x^2+3/x^4 there = 1.581e+05
d (nm), conductance (W/K), far %, middle %, near %, power n in d^-n
  200  6.9499e-15  0.0005908  0.1396  99.86  5.997
  1000  4.6134e-19  0.356  3.366  96.28  5.918
  4055  2.5717e-22  38.84  22.33  38.84  4.000
  20000  4.2102e-24  97.53  2.305  0.1648  2.053
  100000  1.6440e-25  99.91  0.09444  0.0002702  2.002
Conductance crossover distance = 4055 nm
Power 400 K to 300 K at 200 nm = 7.8305e-13 W
Conductance to surroundings = 2.2001e-16 W/K
Exchange/surroundings at 200 nm = 31.6
Exchange equals surroundings at d = 356 nm
Shift, doubled mesh step = -3.89e-13 %
Shift, cutoff 250 instead of 500 meV = -1.93e-08 %
Neglected effects on the conductance at 200 nm:
  reflections between spheres: -0.00659 %
  retardation inside spheres: 0.00114 %
  magnetic dipoles: 8.77e-08 %
  leading quadrupole term: 4.28 %
  weak band removed: factor 2.329
  weak band doubled: factor 0.785
  all damping doubled: factor 0.812
OK
```
